# Thickness Scaling of Cylindrical Void Nucleation in Ultrathin Silicon Oxide: test program

```python
# RESULT UNDER TEST
# A straight cylindrical void through an oxide film of thickness d on silicon
# has critical radius gamma/g and barrier pi*gamma^2*d/g, provided that the
# end faces are neutral: gamma_si - gamma_ox - gamma_int = 0.
# gamma: sidewall energy per area; g: free energy released per oxide volume
# by Si + SiO2 -> 2 SiO(gas); gamma_si, gamma_ox, gamma_int: energies per
# area of bare silicon, oxide surface and buried oxide/silicon interface.
# Internal units: nm, eV, K.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import minimize_scalar

EV_NM2 = 1e-18 / const.e       # one J/m^2 in eV/nm^2
EV_NM3 = 1e-27 / const.e       # one J/m^3 in eV/nm^3

# Illustrative inputs for an ultrathin oxide on clean silicon. The oxide
# energy is chosen so that the end faces are neutral. Relaxed dry silica is
# nearer 0.3 J/m^2; with the other inputs unchanged, the barrier is then not
# proportional to thickness and gamma/g is below a bond length.
temperature = 1100.0
pressure_ratio = 30.0          # equilibrium / actual SiO pressure
n_oxide = 22.0                 # SiO2 units per nm^3
n_silicon = 50.0               # Si atoms per nm^3
gamma_ox_si_units = 1.0        # J/m^2, also used for the sidewall
gamma_si_si_units = 1.4        # J/m^2
gamma_int_si_units = 0.4       # J/m^2
thicknesses = np.array([0.6, 0.8, 1.0, 1.5, 2.0])
site_density = 1e15            # possible void sites per cm^2

gamma = gamma_ox_si_units * EV_NM2
gamma_si = gamma_si_si_units * EV_NM2
gamma_int = gamma_int_si_units * EV_NM2
kT = const.k * temperature / const.e
g = 2 * n_oxide * kT * np.log(pressure_ratio)

nodes, weights = np.polynomial.legendre.leggauss(8)


def void_energy(radius, d, face=0.0, rim=0.0, slope=0.0,
                recess=0.0, side=gamma, drive=g):
    """Energy from quadrature over the wall profile; radius is at the bottom.

    face: extra energy per bare silicon area; rim: line energy at the bottom;
    slope: outward wall slope; recess: depth of silicon removed below void.
    """
    z = 0.5 * d * (nodes + 1)
    w = 0.5 * d * weights
    profile = radius + slope * z
    wall = np.sum(w * 2 * np.pi * profile) * np.sqrt(1 + slope**2)
    volume = np.sum(w * np.pi * profile**2)
    top_area = np.pi * (radius + slope * d)**2
    bottom_area = np.pi * radius**2
    energy = side * wall - drive * volume - gamma * top_area
    energy += (gamma_si - gamma_int + face) * bottom_area
    energy += 2 * np.pi * radius * (rim + recess * gamma_si)
    return energy


def numerical_barrier(d, **options):
    found = minimize_scalar(lambda r: -void_energy(r, d, **options),
                            bounds=(0.0, 8.0), method="bounded",
                            options={"xatol": 1e-10, "maxiter": 500})
    return found.x, -found.fun


# Driving force against the isothermal work of an ideal gas
gas_work = quad(lambda p: kT / p, 1.0, pressure_ratio)[0]
assert np.isclose(g, 2 * n_oxide * gas_work, rtol=1e-8)

# Main law, from numerical maxima of the energy
r_star = gamma / g
barriers = np.pi * gamma**2 * thicknesses / g
maxima = np.array([numerical_barrier(d) for d in thicknesses])
assert np.allclose(maxima[:, 0], r_star, rtol=1e-5)
assert np.allclose(maxima[:, 1], barriers, rtol=1e-8)
for d, barrier in zip(thicknesses, barriers):
    wall_energy = gamma * 2 * np.pi * maxima[0, 0] * d
    assert np.isclose(barrier, wall_energy / 2, rtol=1e-5)
    assert void_energy(0.9 * r_star, d) < barrier
    assert void_energy(1.1 * r_star, d) < barrier

# Unbalanced faces and rim energy
face = 0.2 * EV_NM2
rim = 0.3
for d in thicknesses:
    for df in (-face, face):
        for line in (0.0, rim):
            r_num, b_num = numerical_barrier(d, face=df, rim=line)
            r_formula = (gamma * d + line) / (g * d - df)
            b_formula = np.pi * (gamma * d + line)**2 / (g * d - df)
            assert np.isclose(r_num, r_formula, rtol=1e-5)
            assert np.isclose(b_num, b_formula, rtol=1e-8)
d_zero = face / g
radii = np.linspace(0, 20, 400)
rising = [void_energy(r, 0.5 * d_zero, face=face) for r in radii]
assert np.all(np.diff(rising) > 0)
r_thin = numerical_barrier(0.6, face=face)[0]
r_thick = numerical_barrier(2.0, face=face)[0]
assert r_thin > 1.05 * r_thick

# Critical number of SiO2 units from the slope of the numerical barrier
numbers = n_oxide * np.pi * r_star**2 * thicknesses
delta_mu = g / n_oxide
step = 1e-3 * delta_mu
for d, number in zip(thicknesses, numbers):
    high = numerical_barrier(d, drive=n_oxide * (delta_mu + step))[1]
    low = numerical_barrier(d, drive=n_oxide * (delta_mu - step))[1]
    assert np.isclose(-(high - low) / (2 * step), number, rtol=1e-4)


# Overdamped passage from closed film to a growing void
def log_passage_time(d):
    r = np.linspace(0, 1.7 * r_star, 30001)
    u = np.array([void_energy(x, d) for x in r]) / kT
    peak = u.max()
    inner = cumulative_trapezoid(np.exp(-u), r, initial=0)
    return peak + np.log(np.trapz(np.exp(u - peak) * inner, r)
                         if hasattr(np, "trapz") else
                         np.trapezoid(np.exp(u - peak) * inner, r))


time_log_ratio = log_passage_time(1.0) - log_passage_time(0.6)
barrier_part = np.pi * gamma**2 * (1.0 - 0.6) / (g * kT)
prefactor_part = -1.5 * np.log(1.0 / 0.6)
# The remaining difference is of relative order kT/barrier in the prefactor.
assert abs(time_log_ratio - barrier_part - prefactor_part) < 0.02


# Closed spherical-cap voids resting on silicon
def cap_barrier(angle):
    c = np.cos(angle)

    def energy(radius):
        cap = 2 * np.pi * radius**2 * (1 - c)
        base = np.pi * (radius * np.sin(angle))**2
        volume = np.pi * radius**3 * (2 + c) * (1 - c)**2 / 3
        return gamma * cap + (gamma_si - gamma_int) * base - g * volume

    found = minimize_scalar(lambda x: -energy(x), bounds=(0, 60 * r_star),
                            method="bounded", options={"xatol": 1e-9})
    return -found.fun


angles = np.radians(np.arange(30, 181, 10))
caps = np.array([cap_barrier(a) for a in angles])
sphere_barrier = 16 * np.pi * gamma**3 / (3 * g**2)
assert np.argmin(caps) == len(caps) - 1
assert np.isclose(caps[-1], sphere_barrier, rtol=1e-8)
d_limit = 16 * r_star / 3
assert numerical_barrier(0.98 * d_limit)[1] < caps[-1]
assert numerical_barrier(1.02 * d_limit)[1] > caps[-1]
assert d_limit > 4 * r_star    # the critical sphere fits in the film

# Tapered wall
d_ref = 1.0
taper_degrees = 10.0
slope = np.tan(np.radians(taper_degrees))
s = np.sqrt(1 + slope**2) - slope
taper_barrier = np.pi * d_ref * (gamma**2 * s**2 / g
                                 - g * d_ref**2 * slope**2 / 12)
taper_numeric = numerical_barrier(d_ref, slope=slope)
assert taper_numeric[0] > 0.01
assert np.isclose(taper_numeric[1], taper_barrier, rtol=1e-8)

# Silicon taken from directly below the void
recess_ratio = n_oxide / n_silicon
gamma_recess = gamma + recess_ratio * gamma_si
for d in thicknesses:
    r_num, b_num = numerical_barrier(d, recess=recess_ratio * d)
    assert np.isclose(r_num, gamma_recess / g, rtol=1e-5)
    assert np.isclose(b_num, np.pi * gamma_recess**2 * d / g, rtol=1e-8)
recess_radius, recess_barrier = numerical_barrier(
    d_ref, recess=recess_ratio * d_ref)

# Defect with half the sidewall energy
ref_barrier = np.pi * gamma**2 * d_ref / g
defect_barrier = numerical_barrier(d_ref, side=gamma / 2)[1]
assert np.isclose(defect_barrier, ref_barrier / 4, rtol=1e-8)

# Biaxial elastic energy for rough oxide values
stress, modulus, poisson = 0.3e9, 70e9, 0.17
elastic = stress**2 * (1 - poisson) / modulus * EV_NM3
assert elastic < 0.01 * g

attempt_rate = const.k * temperature / const.h
rates = site_density * attempt_rate * np.exp(-barriers / kT)
low_pressure_ratio = 1e6
r_low_pressure = gamma / (2 * n_oxide * kT * np.log(low_pressure_ratio))

print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Equilibrium/actual SiO pressure: {pressure_ratio:.0f}")
print(f"SiO2 units per volume: {n_oxide:.0f} nm^-3")
print(f"Si atoms per volume: {n_silicon:.0f} nm^-3")
print(f"Oxide surface and sidewall energy: {gamma_ox_si_units:.1f} J/m^2")
print(f"Bare silicon surface energy: {gamma_si_si_units:.1f} J/m^2")
print(f"Buried interface energy: {gamma_int_si_units:.1f} J/m^2")
print(f"Sidewall energy gamma: {gamma:.4f} eV/nm^2")
print(f"Free energy per SiO2 unit: {delta_mu:.4f} eV")
print(f"Driving force g: {g:.3f} eV/nm^3")
print(f"Critical radius: {r_star:.4f} nm")
print(f"Barrier per thickness: {np.pi * gamma**2 / g:.3f} eV/nm")
print(f"Attempt rate kT/h: {attempt_rate:.2e} s^-1")
print(f"Site density: {site_density:.0e} cm^-2")
for i, d in enumerate(thicknesses):
    print(f"d = {d:.1f} nm: numerical critical radius {maxima[i, 0]:.4f} nm")
    print(f"  barrier {barriers[i]:.3f} eV = {barriers[i] / kT:.1f} kT")
    print(f"  SiO2 units in critical void: {numbers[i]:.1f}")
    print(f"  rough nucleation rate: {rates[i]:.1e} cm^-2 s^-1")
print(f"ln passage-time ratio, 1.0 to 0.6 nm: {time_log_ratio:.3f}")
print(f"  barrier part {barrier_part:.3f}, prefactor {prefactor_part:.3f}")
print(f"Closed spherical void barrier: {sphere_barrier:.2f} eV")
print(f"Cylinder cheaper below thickness: {d_limit:.3f} nm")
print(f"Face imbalance tried: +/- {face / EV_NM2:.1f} J/m^2")
print(f"  length d0 = imbalance/g: {d_zero:.4f} nm")
for df in (-face, face):
    r_num, b_num = numerical_barrier(d_ref, face=df)
    print(f"  {df / EV_NM2:+.1f} J/m^2, 1.0 nm film: "
          f"{r_num:.4f} nm, {b_num:.3f} eV")
rim_result = numerical_barrier(d_ref, rim=rim)
print(f"Rim energy {rim:.1f} eV/nm, 1.0 nm film: {rim_result[1]:.3f} eV")
print(f"Wall taper {taper_degrees:.0f} deg, 1.0 nm film: "
      f"{taper_barrier:.3f} eV")
print(f"Silicon recess/oxide thickness: {recess_ratio:.2f}")
print(f"  with recess, 1.0 nm film: {recess_radius:.4f} nm, "
      f"{recess_barrier:.2f} eV")
print(f"Half sidewall energy, 1.0 nm film: {defect_barrier:.3f} eV")
print(f"Elastic energy at {stress / 1e9:.1f} GPa: {elastic:.4f} eV/nm^3")
print(f"Critical radius at pressure ratio {low_pressure_ratio:.0e}: "
      f"{r_low_pressure:.4f} nm")
print("finished without a failed check")
```

Printed output:

```
Temperature: 1100 K
Thermal energy kT: 0.09479 eV
Equilibrium/actual SiO pressure: 30
SiO2 units per volume: 22 nm^-3
Si atoms per volume: 50 nm^-3
Oxide surface and sidewall energy: 1.0 J/m^2
Bare silicon surface energy: 1.4 J/m^2
Buried interface energy: 0.4 J/m^2
Sidewall energy gamma: 6.2415 eV/nm^2
Free energy per SiO2 unit: 0.6448 eV
Driving force g: 14.186 eV/nm^3
Critical radius: 0.4400 nm
Barrier per thickness: 8.627 eV/nm
Attempt rate kT/h: 2.29e+13 s^-1
Site density: 1e+15 cm^-2
d = 0.6 nm: numerical critical radius 0.4400 nm
  barrier 5.176 eV = 54.6 kT
  SiO2 units in critical void: 8.0
  rough nucleation rate: 4.4e+04 cm^-2 s^-1
d = 0.8 nm: numerical critical radius 0.4400 nm
  barrier 6.902 eV = 72.8 kT
  SiO2 units in critical void: 10.7
  rough nucleation rate: 5.5e-04 cm^-2 s^-1
d = 1.0 nm: numerical critical radius 0.4400 nm
  barrier 8.627 eV = 91.0 kT
  SiO2 units in critical void: 13.4
  rough nucleation rate: 6.8e-12 cm^-2 s^-1
d = 1.5 nm: numerical critical radius 0.4400 nm
  barrier 12.941 eV = 136.5 kT
  SiO2 units in critical void: 20.1
  rough nucleation rate: 1.2e-31 cm^-2 s^-1
d = 2.0 nm: numerical critical radius 0.4400 nm
  barrier 17.255 eV = 182.0 kT
  SiO2 units in critical void: 26.8
  rough nucleation rate: 2.0e-51 cm^-2 s^-1
ln passage-time ratio, 1.0 to 0.6 nm: 35.636
  barrier part 36.406, prefactor -0.766
Closed spherical void barrier: 20.24 eV
Cylinder cheaper below thickness: 2.347 nm
Face imbalance tried: +/- 0.2 J/m^2
  length d0 = imbalance/g: 0.0880 nm
  -0.2 J/m^2, 1.0 nm film: 0.4044 nm, 7.930 eV
  +0.2 J/m^2, 1.0 nm film: 0.4824 nm, 9.460 eV
Rim energy 0.3 eV/nm, 1.0 nm film: 9.477 eV
Wall taper 10 deg, 1.0 nm film: 5.959 eV
Silicon recess/oxide thickness: 0.44
  with recess, 1.0 nm film: 0.7110 nm, 22.53 eV
Half sidewall energy, 1.0 nm film: 2.157 eV
Elastic energy at 0.3 GPa: 0.0067 eV/nm^3
Critical radius at pressure ratio 1e+06: 0.1083 nm
finished without a failed check
```
